# Percolation at the median energy: two dimensions against three: verification in Python

```python
"""
Result under test: a smooth Gaussian random potential V with zero mean and the
covariance below, whose whole law is unchanged by V -> -V, percolates at its
median (0) in two dimensions, while in three
dimensions the low region {V<E} and the high region {V>E} both span a sample
for E in a window around the median.
Symbols: sigma = rms potential, xi = correlation length in the covariance
sigma^2 exp(-r^2/(2 xi^2)), L = sample edge, E = energy from the median.
Fields are sampled on a grid and interpolated linearly on triangles (2D) or
tetrahedra (3D); joining vertices along the edges of these simplices gives the
exact connectivity of the interpolated field, for low and high regions alike.
"""
import numpy as np
from scipy import constants as const
from scipy import ndimage
from scipy.integrate import quad
from scipy.special import ndtr, ndtri

rng = np.random.default_rng(20240)
XI_GRID = 4                       # correlation length in grid steps
WIDTH = XI_GRID / np.sqrt(2)      # width of the smoothing kernel
RADIUS = int(3 * WIDTH + 0.5)     # the kernel vanishes beyond this radius


def simplex_edges(dim):
    """Neighbour mask of the triangulation of a square or cubic grid."""
    offsets = np.indices((3,) * dim) - 1
    return np.all(offsets >= 0, axis=0) | np.all(offsets <= 0, axis=0)


EDGES = {2: simplex_edges(2), 3: simplex_edges(3)}

delta = np.zeros(8 * RADIUS + 1)
delta[4 * RADIUS] = 1.0
kernel = ndimage.gaussian_filter1d(delta, WIDTH, truncate=3.0)
kernel_norm = np.sum(kernel**2)


def gaussian_field(shape):
    """Stationary Gaussian field with unit variance and zero mean."""
    padded = [n + 2 * RADIUS for n in shape]
    white = rng.standard_normal(padded, dtype=np.float32)
    smooth = ndimage.gaussian_filter(white, WIDTH, truncate=3.0,
                                     mode="constant")
    inner = smooth[tuple(slice(RADIUS, -RADIUS) for _ in shape)]
    return inner / kernel_norm ** (len(shape) / 2)**1 \
        if len(shape) == 0 else inner / np.sqrt(kernel_norm ** len(shape))


def spans(mask):
    """True if a connected part of mask joins the two ends of axis 0."""
    labels, _ = ndimage.label(mask, structure=EDGES[mask.ndim])
    first, last = np.unique(labels[0]), np.unique(labels[-1])
    return np.intersect1d(first[first > 0], last[last > 0]).size > 0


def low_threshold(field, steps=12):
    """Lowest E at which {V<=E} spans along axis 0, by bisection."""
    lower, upper = -4.0, 4.0
    for _ in range(steps):
        middle = 0.5 * (lower + upper)
        if spans(field <= middle):
            upper = middle
        else:
            lower = middle
    return 0.5 * (lower + upper)


def high_threshold(field, steps=12):
    """Highest E at which {V>=E} spans along axis 0."""
    return -low_threshold(-field, steps)


def std_error(values):
    return np.std(values, ddof=1) / np.sqrt(len(values))


# ---- the sampled field has the stated covariance
lag_corr = np.sum(kernel[XI_GRID:] * kernel[:-XI_GRID]) / kernel_norm
assert abs(lag_corr - np.exp(-0.5)) < 0.02   # kernel is cut at 3 widths
print(f"Field correlation at distance xi: {lag_corr:.3f}")

# ---- a single saddle: number of pieces just below and just above it
axis = np.linspace(-1, 1, 41)


def pieces(mask):
    return ndimage.label(mask, structure=EDGES[mask.ndim])[1]


x2, y2 = np.meshgrid(axis, axis, indexing="ij")
x3, y3, z3 = np.meshgrid(axis, axis, axis, indexing="ij")
saddle_counts = {}
for name, saddle in (("2D", y2**2 - x2**2), ("3D", y3**2 + z3**2 - x3**2)):
    saddle_counts[name] = [(pieces(saddle < e), pieces(saddle > e))
                           for e in (-0.051, 0.051)]
    below, above = saddle_counts[name]
    print(f"{name} saddle, (low, high) pieces: below {below}, above {above}")
assert saddle_counts["2D"] == [(2, 1), (1, 2)]
assert saddle_counts["3D"] == [(2, 1), (1, 1)]

# ---- periodic landscapes
c = np.cos(np.linspace(0, 4 * np.pi, 33))
egg2 = c[:, None] + c[None, :]
egg3 = c[:, None, None] + c[None, :, None] + c[None, None, :]
for name, egg, expected in (("2D", egg2, 0.0), ("3D", egg3, 1.0)):
    low, high = low_threshold(egg), high_threshold(egg)
    assert abs(low + expected) < 0.003 and abs(high - expected) < 0.003
    print(f"{name} cosine landscape thresholds: low {low:.2f}, high {high:.2f}")

# ---- two dimensions, Gaussian field
N2 = 400
spreads, prob_above = [], []
for n in (33, 65, 129):
    thresholds = []
    for i in range(N2):
        v = gaussian_field((n, n))
        thresholds.append(low_threshold(v))
        if i < 100:   # low left-right against high top-bottom, same sample
            assert abs(high_threshold(v.T) - thresholds[-1]) < 1e-9
    thresholds = np.array(thresholds)
    p_minus, p_mid, p_plus = [np.mean(thresholds < e) for e in (-0.3, 0, 0.3)]
    assert abs(p_mid - 0.5) < 4 * 0.5 / np.sqrt(N2)
    spreads.append(np.std(thresholds, ddof=1))
    prob_above.append(p_plus - p_minus)
    print(f"2D L={(n - 1) // XI_GRID} xi: P(low crosses) at E=-0.3,0,0.3 sigma:"
          f" {p_minus:.3f} {p_mid:.3f} {p_plus:.3f};"
          f" threshold spread {spreads[-1]:.3f} sigma")
assert spreads[2] < 0.6 * spreads[0] and prob_above[2] > prob_above[0]
print(f"2D samples per size: {N2}; duality checked on 100 of each size")

# ---- two dimensions, symmetric histogram but asymmetric joint law
speckle = []
for _ in range(150):
    intensity = 0.5 * (gaussian_field((129, 129)).astype(float)**2
                       + gaussian_field((129, 129)).astype(float)**2)
    v = ndtri(-np.expm1(-intensity))          # standard normal histogram
    speckle.append(low_threshold(v))
    assert abs(high_threshold(v.T) - speckle[-1]) < 1e-9
speckle = np.array(speckle)
p_speckle = np.mean(speckle < 0)
assert p_speckle > 0.5 + 4 * 0.5 / np.sqrt(len(speckle))
assert np.mean(speckle) < -5 * std_error(speckle)
print(f"2D mapped speckle, L=32 xi: P(low crosses) at median {p_speckle:.3f}")
print(f"2D mapped speckle threshold: {speckle.mean():.3f} +- "
      f"{std_error(speckle):.3f} sigma, area fraction "
      f"{ndtr(speckle.mean()):.3f}")

# ---- three dimensions, Gaussian field, and films cut from the cubes
N3, EDGE = 24, 65
layers = (1, 5, 9, 17)
low_small, high_small, low_big, high_big = [], [], [], []
film = {k: [] for k in layers}
slice_low, slice_high = [], []
slice_positions = range(0, EDGE, 2 * RADIUS + 1)   # independent slices
for _ in range(N3):
    v = gaussian_field((EDGE,) * 3)
    low_big.append(low_threshold(v, 11))
    high_big.append(high_threshold(v, 11))
    small = v[:33, :33, :33]
    low_small.append(low_threshold(small, 11))
    high_small.append(high_threshold(small, 11))
    for k in layers:
        film[k].append(low_threshold(v[:, :, :k], 11))
    slice_low.append([spans(v[:, :, k] < 0) for k in slice_positions])
    slice_high.append([spans(v[:, :, k] > 0) for k in slice_positions])
low_small, high_small = np.array(low_small), np.array(high_small)
low_big, high_big = np.array(low_big), np.array(high_big)
for size, low, high in ((8, low_small, high_small), (16, low_big, high_big)):
    both = np.mean((low < 0) & (high > 0))
    assert abs(np.mean(low + high)) < 4 * std_error(low + high) + 0.004
    print(f"3D L={size} xi: low threshold {low.mean():.3f} +- "
          f"{std_error(low):.3f}, high {high.mean():.3f} +- "
          f"{std_error(high):.3f} sigma; both span at 0: {both:.3f}")
assert np.all((low_big < 0) & (high_big > 0))
width_big, width_small = high_big - low_big, high_small - low_small
assert width_big.mean() > 10 * std_error(width_big)
assert width_big.mean() > width_small.mean() - 3 * std_error(width_small)
print(f"3D samples: {N3}; volume fraction at low threshold, L=16 xi: "
      f"{ndtr(low_big.mean()):.3f}")

n_slices = len(slice_positions)
bound = 1 - 2 * 0.5**n_slices
slices_both = np.mean(np.any(slice_low, axis=1) & np.any(slice_high, axis=1))
assert slices_both > bound - 3 * np.sqrt(bound * (1 - bound) / N3)
print(f"Independent slices per cube: {n_slices}; bound on P(both): {bound:.3f};"
      f" found within slices alone: {slices_both:.3f}")

# ---- worked example: rough values for an amorphous In-Ga-Zn oxide film
sigma_mev, xi_nm, mass_ratio, eps_r = 30.0, 10.0, 0.3, 10.0
e, hbar, k_b = const.e, const.hbar, const.k
mass = mass_ratio * const.m_e
sigma_j, xi_m = sigma_mev * 1e-3 * e, xi_nm * 1e-9
print(f"Film: sigma {sigma_mev:.0f} meV, xi {xi_nm:.0f} nm, "
      f"mass {mass_ratio} m_e, permittivity {eps_r:.0f}")
film[EDGE] = list(low_big)
for k in layers + (EDGE,):
    t_nm = (k - 1) * xi_nm / XI_GRID
    level, err = np.mean(film[k]), std_error(film[k])
    text = (f"Thickness {t_nm:.0f} nm: percolation level "
            f"{level * sigma_mev:.1f} +- {err * sigma_mev:.1f} meV")
    if t_nm > 0:
        spacing = 3 * (np.pi * hbar / (t_nm * 1e-9))**2 / (2 * mass)
        text += f"; subband spacing {spacing / e * 1e3:.2f} meV"
    print(text)
assert abs(np.mean(film[1])) < 4 * std_error(film[1]) + 0.004
drop = np.array(film[1]) - np.array(film[17])
assert drop.mean() > 5 * std_error(drop)
print(f"Coexistence window, 160 nm cube: {low_big.mean() * sigma_mev:.1f} to "
      f"{high_big.mean() * sigma_mev:.1f} meV")

shift_40nm = -np.mean(film[17]) * sigma_j
for temperature in (300.0, 100.0):
    kt = k_b * temperature
    debye_density = 2 * const.epsilon_0 * eps_r * kt / (e**2 * xi_m)
    print(f"T={temperature:.0f} K: kT {kt / e * 1e3:.2f} meV, kT/sigma "
          f"{kt / sigma_j:.2f}, Boltzmann factor of 40 nm film "
          f"{np.exp(shift_40nm / kt):.1f}")
    print(f"T={temperature:.0f} K: density with Debye length xi "
          f"{debye_density * 1e-4:.2e} cm^-2")

# rms curvature of the field from finite differences of its covariance
h = 0.05
curvature_sq = (6 - 8 * np.exp(-h**2 / 2) + 2 * np.exp(-2 * h**2)) / h**4
assert abs(curvature_sq - 3) < 0.03
omega = np.sqrt(np.sqrt(3) * sigma_j / (mass * xi_m**2))
print(f"Saddle quantum hbar*omega: {hbar * omega / e * 1e3:.1f} meV; tunnelling "
      f"crossover {hbar * omega / (2 * np.pi * k_b):.0f} K")

# filling of the lowest subband up to the median, spin included
filling = quad(lambda u: u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi),
               0, np.inf)[0]
assert abs(filling - 1 / np.sqrt(2 * np.pi)) < 1e-8
dos = mass / (np.pi * hbar**2)
median_density = dos * sigma_j * filling
tf_length = 2 * const.epsilon_0 * eps_r / (e**2 * dos)
print(f"Density filling one subband to the median: "
      f"{median_density * 1e-4:.2e} cm^-2")
print(f"Thomas-Fermi screening length when degenerate: "
      f"{tf_length * 1e9:.2f} nm")
drive_mv_cm = 0.001
tilt_mev = drive_mv_cm * 1e8 * xi_m * 1e3
print(f"Drive field {drive_mv_cm} MV/cm: potential drop over xi "
      f"{tilt_mev:.2f} meV")
assert tilt_mev < 0.1 * sigma_mev
print("tests ok")
```

Running it gives:

```
Field correlation at distance xi: 0.606
2D saddle, (low, high) pieces: below (2, 1), above (1, 2)
3D saddle, (low, high) pieces: below (2, 1), above (1, 1)
2D cosine landscape thresholds: low -0.00, high 0.00
3D cosine landscape thresholds: low -1.00, high 1.00
2D L=8 xi: P(low crosses) at E=-0.3,0,0.3 sigma: 0.260 0.547 0.757; threshold spread 0.446 sigma
2D L=16 xi: P(low crosses) at E=-0.3,0,0.3 sigma: 0.117 0.477 0.853; threshold spread 0.272 sigma
2D L=32 xi: P(low crosses) at E=-0.3,0,0.3 sigma: 0.037 0.458 0.943; threshold spread 0.176 sigma
2D samples per size: 400; duality checked on 100 of each size
2D mapped speckle, L=32 xi: P(low crosses) at median 0.940
2D mapped speckle threshold: -0.198 +- 0.012 sigma, area fraction 0.421
3D L=8 xi: low threshold -1.078 +- 0.065, high 1.174 +- 0.061 sigma; both span at 0: 1.000
3D L=16 xi: low threshold -1.115 +- 0.039, high 1.190 +- 0.040 sigma; both span at 0: 1.000
3D samples: 24; volume fraction at low threshold, L=16 xi: 0.132
Independent slices per cube: 4; bound on P(both): 0.875; found within slices alone: 1.000
Film: sigma 30 meV, xi 10 nm, mass 0.3 m_e, permittivity 10
Thickness 0 nm: percolation level -0.5 +- 1.8 meV
Thickness 10 nm: percolation level -11.2 +- 1.6 meV; subband spacing 37.60 meV
Thickness 20 nm: percolation level -17.7 +- 1.5 meV; subband spacing 9.40 meV
Thickness 40 nm: percolation level -23.7 +- 1.3 meV; subband spacing 2.35 meV
Thickness 160 nm: percolation level -33.4 +- 1.2 meV; subband spacing 0.15 meV
Coexistence window, 160 nm cube: -33.4 to 35.7 meV
T=300 K: kT 25.85 meV, kT/sigma 0.86, Boltzmann factor of 40 nm film 2.5
T=300 K: density with Debye length xi 2.86e+11 cm^-2
T=100 K: kT 8.62 meV, kT/sigma 0.29, Boltzmann factor of 40 nm film 15.7
T=100 K: density with Debye length xi 9.52e+10 cm^-2
Saddle quantum hbar*omega: 11.5 meV; tunnelling crossover 21 K
Density filling one subband to the median: 1.50e+12 cm^-2
Thomas-Fermi screening length when degenerate: 0.88 nm
Drive field 0.001 MV/cm: potential drop over xi 1.00 meV
tests ok
```
